# Where Padé continuation of the $GW$ self-energy can be trusted

An imaginary-axis $GW$ code yields the correlation self-energy $\Sigma$ at a few tens of points on the line $\mu+i\hbar\omega$. For each level one must then decide whether to continue these values to the real axis with a Padé approximant, at almost no cost, or to evaluate $\Sigma$ at real energies by contour deformation or an explicit pole sum. The labels "frontier" and "core" are only a proxy for what decides this. Three separate things limit the continuation: the finite number of samples, the distance of the level from the sampled line, and the number of poles close to the level.

## Poles of the self-energy

Take a finite closed-shell system, real orbitals, $G_0W_0$ on Hartree–Fock with direct RPA screening, and a diagonal element $p$. Indices $i,j$ are occupied and $a,b$ empty, $(pq|rs)$ is the two-electron integral of $e^2/(4\pi\epsilon_0|\mathbf r-\mathbf r'|)$, and $\mu$ is mid-gap. The definition is
$$\Sigma(\mu+i\hbar\omega)=-\frac{\hbar}{2\pi}\int_{-\infty}^{\infty}d\omega'\sum_q\frac{W^c_{pq}(i\omega')}{\mu-\varepsilon_q+i\hbar\omega+i\hbar\omega'},\qquad W^c_{pq}=\sum_{ia,jb}(pq|ia)\,\chi_{ia,jb}\,(jb|pq).$$
With $d_{ia}=\varepsilon_a-\varepsilon_i$ and two spins, the bare response is diagonal: $\chi^0=2[(i\hbar\omega-d)^{-1}-(i\hbar\omega+d)^{-1}]=-4d/(d^2+\hbar^2\omega^2)$. RPA gives $\chi^{-1}=(\chi^0)^{-1}-K$ with $K_{ia,jb}=(ia|jb)$. Taking $d^{-1/2}$ out on both sides,
$$\chi^{-1}=-\tfrac14 d^{-1/2}\left[d^2+4d^{1/2}Kd^{1/2}+\hbar^2\omega^2\right]d^{-1/2}.$$
Let $d^2+4d^{1/2}Kd^{1/2}$ have eigenvalues $(\hbar\Omega_s)^2$ and orthonormal eigenvectors $T^s$. Inverting,
$$W^c_{pq}(i\omega)=-\sum_s g_{qs}^2\frac{2\hbar\Omega_s}{\hbar^2\Omega_s^2+\hbar^2\omega^2},\qquad g_{qs}=\sqrt2\sum_{ia}(pq|ia)\sqrt{\frac{d_{ia}}{\hbar\Omega_s}}\,T^s_{ia}.$$
The two minus signs cancel, and each term of $\Sigma$ is $g_{qs}^2\,\pi^{-1}\int d\omega'\,\Omega_s(\Omega_s^2+\omega'^2)^{-1}(A+i\hbar\omega+i\hbar\omega')^{-1}$ with $A=\mu-\varepsilon_q$. The last factor has its pole at $\omega'=-\omega+iA/\hbar$. For occupied $q$, $A>0$, so the contour is closed below, clockwise, around $\omega'=-i\Omega_s$ alone. The residue of the first factor is $-1/(2i)$, and $(-2\pi i/\pi)(-1/2i)=1$ leaves $1/(A+i\hbar\omega+\hbar\Omega_s)$. For empty $q$ the contour closes above and gives $1/(A+i\hbar\omega-\hbar\Omega_s)$. With $x$ the complex energy measured from $\mu$,
$$\Sigma(x)=\sum_m\frac{R_m}{x-x_m},\quad R_m=g^2_{qs}\ge0,\quad x_m=\varepsilon_i-\hbar\Omega_s-\mu\ \text{ or }\ \varepsilon_a+\hbar\Omega_s-\mu .$$
No pole lies in $|x|<\Delta=E_{\rm gap}/2+\hbar\Omega_1$. The total weight is $S=\sum_mR_m$.

Exchange is already in $\varepsilon_p$, so the quasiparticle equation is $E=\varepsilon_p+\Sigma(E-\mu)$. Varying it, $\delta E=\delta\Sigma+\Sigma'\delta E$, hence $\delta E=Z\,\delta\Sigma$ with $Z=1/(1-\Sigma')$. This first-order rule holds only while $\delta E$ is small compared with the distance to the nearest pole of $\Sigma$ or of its approximant. Exact roots are eigenvalues of the matrix with diagonal $(\varepsilon_p-\mu,x_1,x_2,\dots)$ and $\sqrt{R_m}$ in the first row and column: row $m$ gives $c_m=\sqrt{R_m}c_0/(x-x_m)$, row $0$ then gives the quasiparticle equation, and normalization gives $c_0^2=Z$. The root of largest $Z$ is called $E^*$, and $D=|E^*-\mu|$ is its distance from the sampled line.

## First contribution: finitely many exact samples

Sample at $n$ conjugate pairs $x=\pm i\hbar\omega_j$. Define $w(x)=\prod_j(x^2+\hbar^2\omega_j^2)$, which is positive for real $x$, and $\lambda_m=R_m/w(x_m)$. Let $Q$ be the monic real polynomial of degree $n$ with $\sum_m\lambda_mQ(x_m)x_m^l=0$ for $l<n$; it exists when there are more than $n$ poles. Set
$$P(x)=Q(x)\Sigma(x)-w(x)\sum_m\frac{\lambda_mQ(x_m)}{x-x_m}=\sum_m\lambda_m\frac{Q(x)w(x_m)-w(x)Q(x_m)}{x-x_m}.$$
Each numerator vanishes at $x=x_m$, so $P$ is a polynomial. In $1/(x-x_m)=\sum_{l<n}x_m^l/x^{l+1}+x_m^n/[x^n(x-x_m)]$ orthogonality removes the first sum, so the second term of $P$ grows as $x^{2n-n-1}$, as does $Q\Sigma$, and $P$ has degree at most $n-1$.

The zeros of $Q$ are constrained. Suppose $a,b$ are a complex-conjugate pair of zeros, or two real zeros with no $x_m$ between them. Then $Q/[(x-a)(x-b)]$ has degree $n-2$, so $\sum_m\lambda_mQ(x_m)^2/[(x_m-a)(x_m-b)]=0$, yet no term is negative and some are positive. The same argument with $Q/(x-a)$ excludes a zero outside the range of the $x_m$. All zeros are therefore real and simple, with at most one in any interval between neighbouring poles, the central gap included.

Since $w$ vanishes at the samples and $Q$ does not, $r=P/Q$ equals $\Sigma$ there. It is unique, because for two such functions $P_1Q_2-P_2Q_1$ has degree $2n-1$ and $2n$ zeros. The Thiele-type continued fraction, $a_1/(1+a_2(x-z_1)/(1+\dots+a_{2n}(x-z_{2n-1})))$ through the $2n$ points $z_k$, has convergents $A_k/B_k$ with $A_k=A_{k-1}+a_k(x-z_{k-1})A_{k-2}$, the same recursion for $B_k$, and $A_0=0$, $A_1=a_1$, $B_0=B_1=1$. Every second step raises the degree by one, so $A_{2n}$ has degree at most $n-1$ and $B_{2n}$ at most $n$, and it is the same function. Finally $[Q(x)-Q(x_m)]/(x-x_m)$ has degree $n-1$ in $x_m$ and is orthogonal to $Q$, so $Q(x)\sum\lambda_mQ(x_m)/(x-x_m)=\sum\lambda_mQ(x_m)^2/(x-x_m)$. Dividing the definition of $P$ by $Q$ gives the exact error:
$$\Sigma(x)-r(x)=\sum_m\frac{R_m}{x-x_m}\,\frac{w(x)}{w(x_m)}\left[\frac{Q(x_m)}{Q(x)}\right]^2 .$$
Inside the gap $|x|<|x_m|$ for every pole, so each sample pair contributes a factor $(x^2+\hbar^2\omega_j^2)/(x_m^2+\hbar^2\omega_j^2)<1$, and $1/|x-x_m|\le1/(\Delta-|x|)$. The factor $[Q(x_m)/Q(x)]^2$ works the other way. For distant poles it grows as $x_m^{2n}$, offsetting the decay of $1/w(x_m)$ so that the product tends to the finite value $w(x)/Q(x)^2$, and it becomes unbounded only if a zero of $Q$ (at most one lies in the gap) approaches $x$. The formula alone fixes no rate; the size of the error in the gap is measured below. For a deep level the ratio $w(x)/w(x_m)$ no longer suppresses every term (it tends to 1 as $x_m\to x$ and exceeds 1 for every pole with $|x_m|<|x|$), $1/(x-x_m)$ is unbounded, and $n$ poles must stand in for hundreds.

## Second contribution: distance from the sampled line

Let $\tilde\Sigma$ be any other pole sum with positive residues, total weight $\tilde S$ and no pole in the gap, and let $f=\Sigma-\tilde\Sigma$ obey $|f|\le\epsilon$ on the whole imaginary $x$ axis. Take $x>0$; for occupied levels replace $x$ by $-x$. The map
$$x=\Delta\sin(\theta+iv)=\Delta(\sin\theta\cosh v+i\cos\theta\sinh v)$$
sends $\theta=0$ to the sampled axis, $\theta=\pi/2$ to the slit $x\ge\Delta$ that carries the poles, and $\theta=\theta_0$ to a hyperbola around the slit.

Write $\sigma=\sin\theta_0$ and $c=\cosh v$. Where $\sigma c<1$ the nearest slit point is $\Delta$, and $(\sigma c-1)^2+(1-\sigma^2)(c^2-1)=(c-\sigma)^2\ge(1-\sigma)^2$. Where $\sigma c\ge1$ the distance over $\Delta$ is $\cos\theta_0|\sinh v|\ge(1-\sigma^2)/\sigma\ge1-\sigma$. Poles on the other side are at least $\Delta$ away. Hence $|f|\le M=(S+\tilde S)/[\Delta(1-\sin\theta_0)]$ on the hyperbola.

The function $F=f\,e^{\kappa(\theta+iv)}$ with $\kappa=\ln(\epsilon/M)/\theta_0$ is analytic for $0\le\theta\le\theta_0$ and vanishes as $|v|\to\infty$, because $f\sim1/x$. On both edges $|F|\le\epsilon$, since $Me^{\kappa\theta_0}=\epsilon$. The maximum principle gives $|f|\le\epsilon e^{-\kappa\theta}$ inside, which is the three-lines bound
$$|f(x)|\le M\,(\epsilon/M)^{1-\theta/\theta_0},\qquad\theta=\mathrm{Re}\arcsin(x/\Delta).$$
The exponent is below $\omega_h=1-2\theta/\pi$, the harmonic measure of the axis: the harmonic function equal to 1 on the axis and 0 on the slit, and the probability that a random walk from $x$ meets the axis first. At $x=0$ the bound is $\epsilon$ itself. Well inside the gap $\omega_h$ is of order one, and it falls to zero at the gap edge. On the slit it is zero, and at $x=D+i\eta$ with small $\eta$, putting $\theta=\pi/2-\delta$ gives $\Delta\cosh v\approx D$ and $\eta\approx\delta\,\Delta\sinh v=\delta\sqrt{D^2-\Delta^2}$, so
$$\omega_h\approx\frac{2\eta}{\pi\sqrt{D^2-\Delta^2}} .$$
The relevant ratio is $D/\Delta$. A starting point with a small gap shrinks $\Delta$ and so weakens the guarantee even for the highest occupied level; the guarantee is lost if $D$ reaches $\Delta$. For a metal $\Delta=0$ and the argument gives nothing. The bound describes the information in the data. A Padé interpolant of noisy data sees finitely many points and may acquire spurious pole–zero pairs, so it need not obey it. A lost guarantee is also not a proof of error.

## Third contribution: density of nearby poles

Take $N$ poles of weight $S_w$ spanning an interval of half-width $h$ centred a distance $C$ from $\mu$. Apply the construction above to them with $w=1$ and degree $k<N$, calling the polynomial $q$. The change is $q(x)^{-2}\sum R_mq(x_m)^2/(x-x_m)$, which falls as $x^{-2k-1}$, so the $k$ new poles reproduce the moments $\sum R_mx_m^l$ up to $l=2k-1$. This is the Gauss rule. The $l=0$ moment keeps the weight $S_w$, and applying the rule to the square of a Lagrange polynomial (degree $2k-2$) shows each new residue to be positive. The result is an admissible twin of $\Sigma$.

Any monic polynomial of degree $k$ is $q$ plus a lower-degree part orthogonal to $q$, so $q$ minimizes $\sum R_m q(x_m)^2$. The Chebyshev polynomial $T_k$ has leading coefficient $2^{k-1}$ and modulus at most 1 on $[-1,1]$, so its monic version on the interval is bounded by $2(h/2)^k$, and the sum is at most $4S_w(h/2)^{2k}$. On the axis every zero and pole is at least $C-h$ away, so
$$|\delta\Sigma|\le\frac{4S_w}{C-h}\left[\frac{h}{2(C-h)}\right]^{2k},\qquad k^*=\frac{\ln[4S_w/((C-h)\epsilon)]}{2\ln[2(C-h)/h]},$$
where $k^*$ makes the bound equal to $\epsilon$. The bound decreases with $k$ only if $h<2(C-h)$, and what follows assumes this. With pole density $\rho=N/2h$, a twin with fewer poles matches the data to within $\epsilon$ once $2h\rho\ge k^*+1$, because an integer $k$ with $k^*\le k<N$ then exists. The threshold $k^*$ grows only as $\ln(1/\epsilon)$. Whether $E^*$ suffers depends on $q(E^*)$: inside the interval it can vanish, while at a distance $a$ outside it $|q(E^*)|\ge a^k$, so $|\delta\Sigma(E^*)|\le4S_w(h/2)^{2k}/a^{2k+1}$, which guarantees a small shift only when $a$ is well above $h/2$. Poles from shallower holes, $\varepsilon_v-\hbar\Omega_s$, can fall close to a deep level; the level's own satellite poles, $\varepsilon_c-\hbar\Omega_s$, lie at least $\hbar\Omega_1$ below $\varepsilon_c$ and enter only wider intervals.

## Weighing them: the LiF molecule

The chosen inputs are a bond length $1.564\times10^{-10}$ m (roughly typical), the cc-pVDZ basis, and 16 pairs spaced logarithmically from $\hbar\omega=0.5$ to 3000 eV ($7.596\times10^{14}$ to $4.558\times10^{18}$ rad/s). Energies are in eV, with 1 eV $=0.160218$ aJ. Then $\Delta=12.569/2+12.592=18.876$ eV $=3.0243$ aJ, and each $\Sigma$ has about 650 to 720 poles. These values characterize the pole sums of this basis and are not converged. In aug-cc-pVDZ and cc-pVTZ, $\Delta$ becomes 18.94 and 19.21 eV, the HOMO $E^*$ moves from $-10.75$ to $-11.03$ and $-11.35$ eV, Li 1s from $-65.8$ to $-64.5$ and $-64.2$ eV, F 1s from $-696.0$ to $-696.3$ and $-693.6$ eV, and the pole nearest to F 2s from 0.68 to 0.39 and 0.25 eV. The ratio $D/\Delta$ stays between 0.23 and 0.25 for the HOMO and near 0.33 for the LUMO. The last three columns give the Padé error $|Z\delta\Sigma(E^*)|$ in meV (1 meV $=1.602\times10^{-22}$ J) for exact data and for added errors of modulus $\epsilon$, as medians of seven random draws.

| level | $D$ (eV) | nearest pole (eV) | exact | $10^{-10}$ eV | $10^{-6}$ eV |
|---|---|---|---|---|---|
| LUMO | 6.246 | 13.297 | $8\times10^{-11}$ | $3\times10^{-5}$ | 0.013 |
| HOMO | 4.396 | 15.147 | $3\times10^{-8}$ | $1\times10^{-5}$ | 0.029 |
| F 2s | 26.530 | 0.684 | 799 | 26 | 650 |
| Li 1s | 59.463 | 0.085 | 38 | 27 | 16 |
| F 1s | 689.610 | 27.861 | 1481 | 1039 | 981 |

For the HOMO ($E^*=-10.748$ eV, $Z=0.927$), $\theta=\arcsin(4.396/18.876)=0.235$ and $\omega_h=0.850$. With $\epsilon=10^{-6}$ eV $=1.602\times10^{-25}$ J and $\tilde S=S=559.1$ eV$^2$, the best choice is $\theta_0=1.445$, $M=7541.7$ eV. The bound is $\epsilon(M/\epsilon)^{\theta/\theta_0}$ with $\theta/\theta_0=0.1626$ and $\ln(M/\epsilon)=22.74$, an amplification $e^{3.70}\approx40.4$, and multiplying by $Z$ gives 0.0375 meV. The corresponding LUMO bound is 0.0586 meV. The median Padé errors, 0.029 and 0.013 meV, lie below these values, but the interpolant is not subject to the bound and single draws exceed it: in 31 draws the upper quartile of the HOMO error was 0.051 meV and the largest 0.70 meV. Four pairs of exact data, at $\hbar\omega=1$, 8, 40 and 300 eV, already give the HOMO self-energy to $2.7\times10^{-4}$ eV, while the same approximant errs by 1.46 eV at $x=(-40+i)$ eV.

For the deep levels with $\eta=1$ eV, $\omega_h$ is 0.0341, 0.0113 and 0.00092; for F 1s this is $2/(\pi\times689)$. An illustrative ratio $\epsilon/M=10^{-6}$ then gives $(\epsilon/M)^{\omega_h}=0.625$, 0.856 and 0.987; since the actual exponent is below $\omega_h$, the bound falls below $M$ by even less than these factors. $M$ itself is large, because $\theta_0$ must exceed $\theta=\pi/2-\delta$: for F 2s, with $S=\tilde S=666.2$ eV$^2$ and $\delta=\pi\omega_h/2=0.0535$, $M>2S/[\Delta(1-\cos\delta)]\approx4.9\times10^4$ eV.

In this basis, for F 2s and Li 1s pole density alone already makes $E^*$ ambiguous. Twins were built in windows of half-width 0.1, 0.2, 0.3 and $0.5\,D$ around each deep $E^*$ wherever these held at least two poles, and the one with the largest shift is reported. Around F 2s, $N=10$ poles lie in $C=26.6$, $h=5.2$ eV (0.96 per eV) with $S_w=1.138$ eV$^2$, so $k^*=\ln(2.13\times10^5)/(2\ln8.2)\approx2.9$. Three poles change the axis data by $6.2\times10^{-8}$ eV and move the exactly solved $E^*$ by 243 meV. For Li 1s four poles replace 45 and shift $E^*$ by $-86$ meV. The true line is split into two strong roots 0.18 eV apart, with $Z=0.571$ and 0.365, and the twin merges them into one with $Z=0.973$, so what the data fail to fix is the splitting. The splitting belongs to this basis: the main Li 1s root has $Z=0.84$ in aug-cc-pVDZ and $Z=0.95$ in cc-pVTZ, where the nearest pole is 0.56 eV away. In this window $k^*=7.88$ overestimates $k$ because $h$ is comparable with $C-h$. No algorithm using data of accuracy $10^{-6}$ eV can exclude these twins. The Padé errors of these two levels do not fall steadily as the data improve, and the noisy entries depend on the draw (eleven other draws at $10^{-6}$ eV give a median of 861 meV for F 2s). Solving the quasiparticle equation with the exact-data approximant shifts $E^*$ by $+508$ meV for F 2s and $-65$ meV for Li 1s, against the first-order 799 and 38 meV. The larger values are comparable with the distance to the nearest pole (684 and 85 meV), so these first-order figures indicate only the size of the failure.

F 1s does not follow the density argument. In this basis its nearest pole is 27.9 eV away. The 58 poles at $C=800.4$, $h=83.0$ eV are replaced by three ($k^*=2.78$), but $E^*$ lies outside their interval and moves by only $-7.7$ meV, a computed result that the bound above does not guarantee, since $a=27.9$ eV is below $h/2$. Padé still errs by 1.5 eV with exact data in 50-digit arithmetic, which is truncation error, with sixteen poles standing in for 650. This error depends on the grid. Sixteen pairs spaced logarithmically over 100–3000 eV or 300–2000 eV reduce it to 15 and 9 meV for exact data, but the medians of five draws remain about 0.15 eV at $\epsilon=10^{-10}$ eV and 0.75 to 0.8 eV at $10^{-6}$ eV. On the original range 24 and 32 pairs of exact data give 52 and 617 meV, so the error does not fall steadily with $n$. The twin is only a lower bound on the ambiguity. In aug-cc-pVDZ, cc-pCVDZ and cc-pVTZ the nearest pole stays 28 to 30 eV away; whether still larger bases add poles near $E^*$ is left open.

Agreement of $r$ with $\Sigma$ along the axis is therefore no test of a deep level, and extended-precision arithmetic in the fraction is no cure, since at fixed data and fixed $n$ it removes none of the three contributions. Among pole sums with positive residues and no pole in the gap, the axis data determine $\Sigma(E^*)$ tightly when the solved $E^*$ has $D$ well below $\Delta$. For the two such levels tested here the Padé approximant was accurate with exact data and in the median of seven noisy draws. Even there $r$ may have a pole near $E^*$, and it should be trusted only if that pole's term, its residue divided by its distance from $E^*$, is small compared with the accuracy wanted. Otherwise $\Sigma$ should be evaluated at real energies.

The numerical check below compares the pole sum with frequency quadrature using the inverted dielectric matrix (difference $10^{-10}$ eV), $Z$ from the eigenvector with $Z$ from $\Sigma'$, the Thiele fraction with the exact error formula, and $\omega_h$ with a random walk (0.8060 against 0.8034, and 0.1112 against 0.1123). It tests the three-lines bound on a 67-pole HOMO twin, whose change at $E^*$ is $5.0\times10^{-9}$ eV against a bound of $5.1\times10^{-6}$ eV, and the Chebyshev bound on every twin it builds around the deep levels.

## Computed values

```
bond 1.564e-10 m; e^2/(4 pi eps0 a0) = 27.21139 eV; 1 eV = 0.160218 aJ
HF gap 12.569 eV; mu -6.352 eV; hbar*Omega_1 12.592 eV; RPA modes 132
Delta = 18.876 eV = 3.0243 aJ; pole sum vs quadrature 1.0e-10 eV
state: eps_HF, E*, D (eV), D (aJ), Z, poles, S (eV^2), nearest pole (eV)
 LUMO: -0.068, -0.107, 6.246, 1.0007, 0.998, 649, 3.0, 13.297
 HOMO: -12.637, -10.748, 4.396, 0.7043, 0.927, 723, 559.1, 15.147
 F2s: -37.354, -32.882, 26.530, 4.2506, 0.687, 650, 666.2, 0.684
 Li1s: -66.528, -65.815, 59.463, 9.5270, 0.571, 648, 53.4, 0.085
 F1s: -710.581, -695.962, 689.610, 110.4877, 0.859, 650, 1855.1, 27.861
n=4 HOMO |Sigma-r| at x = -4.396+0.000j eV: 2.686e-04 eV
n=4 HOMO |Sigma-r| at x = -40.000+1.000j eV: 1.463e+00 eV
n=4 Pade poles x (eV): [-102.22  -27.8    31.43  167.25]
omega_h at x/Delta = (0.3+0j): formula 0.8060, walk 0.8034
omega_h at x/Delta = (3+0.5j): formula 0.1112, walk 0.1123
HOMO test twin (67 poles): axis 8.43e-08, at E* 4.96e-09, bound 5.09e-06 eV
data error eps = 1e-06 eV = 1.602e-25 J; eta = 1.0 eV for deep states
 LUMO: omega_h 0.785, theta 0.337, theta0 1.406 rad, M 23.6 eV, guarantee Z*bound 0.0586 meV
 HOMO: omega_h 0.850, theta 0.235, theta0 1.445 rad, M 7541.7 eV, guarantee Z*bound 0.0375 meV
 F2s: omega_h(E*+i eta) 0.03407, asymptote 0.03415, eps-gain (1e-6)^omega 0.625
 Li1s: omega_h(E*+i eta) 0.01129, asymptote 0.01129, eps-gain (1e-6)^omega 0.856
 F1s: omega_h(E*+i eta) 0.00092, asymptote 0.00092, eps-gain (1e-6)^omega 0.987
twin: window H, hull C, h (eV), N, S_w (eV^2), k, k*, axis change (eV), QP shift (meV)
 F2s: 5.3, 26.6, 5.2, 10, 1.138, 3, 2.92, 6.2e-08, 242.558
   pole density N/2h = 0.96 per eV = 5.98 per aJ
 Li1s: 29.7, 60.3, 28.5, 45, 2.544, 4, 7.88, 9.5e-08, -86.310
   pole density N/2h = 0.79 per eV = 4.93 per aJ
 F1s: 206.9, 800.4, 83.0, 58, 1399.485, 3, 2.78, 9.0e-10, -7.654
   pole density N/2h = 0.35 per eV = 2.18 per aJ
16 pairs, hbar*omega 0.5..3000 eV = 7.596e+14..4.558e+18 rad/s
Pade |Z dSigma(E*)| in meV: exact data, eps=1e-10 eV, eps=1e-6 eV (median of 7 seeds)
 LUMO: 8.149e-11, 3.267e-05, 1.265e-02
 HOMO: 2.925e-08, 1.048e-05, 2.915e-02
 F2s: 7.988e+02, 2.627e+01, 6.502e+02
 Li1s: 3.773e+01, 2.705e+01, 1.604e+01
 F1s: 1.481e+03, 1.039e+03, 9.814e+02
1 meV = 1.602e-22 J; F1s/frontier error ratio at eps=1e-6 eV: 3.37e+04
```
